# Where the Sharvin and Maxwell resistances of a circular constriction cross: a numerical check

```python
"""
Result under test: for a circular hole of radius a between identical conductors,
  Sharvin R_S = 4 rho l/(3 pi a^2) and Maxwell R_M = rho/(2 a) cross at a = 8 l/(3 pi).
Symbols: rho resistivity, sigma = 1/rho, l mean free path, k_F Fermi wavenumber,
  g ballistic conductance per unit area, G conductance, R resistance.
The example uses free electrons with rough copper-like density and resistivity.
SI units are used inside; random flights use l as the unit of length.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import brentq
from scipy.special import ellipkm1, expit, jn_zeros

e, hbar, mass, kB = const.e, const.hbar, const.m_e, const.k
pi = np.pi


def kinetic_conductances(mu, temperature, path):
    """Ballistic g from a biased flux integral; sigma from the Boltzmann equation."""
    kT = kB * temperature
    low, high = max(0.0, mu - 35 * kT), max(mu, 0.0) + 40 * kT
    x, w = np.polynomial.legendre.leggauss(300)
    energy = 0.5 * (high - low) * x + 0.5 * (high + low)
    w_energy = 0.5 * (high - low) * w
    c, wc = np.polynomial.legendre.leggauss(12)
    c, wc = 0.5 * (c + 1), 0.5 * wc
    k = np.sqrt(2 * mass * energy) / hbar
    v = hbar * k / mass
    states = 2 / (2 * pi)**3 * 2 * pi * k**2 * w_energy / (hbar * v)
    bias = 0.01 * kT / e
    f_left = expit(-(energy - mu - e * bias / 2) / kT)
    f_right = expit(-(energy - mu + e * bias / 2) / kT)
    g = e * np.sum(states * v * (f_left - f_right)) * np.sum(wc * c) / bias
    f = expit(-(energy - mu) / kT)
    slope = f * (1 - f) / kT
    tau = path / v
    sigma = 2 * e**2 * np.sum(states * v**2 * tau * slope) * np.sum(wc * c**2)
    return g, sigma


def hole_resistance(panels):
    """Solve for current density in an equipotential hole; return R*a/rho and profile.

    With r = a sin(theta), the unknown is J*cos(theta), constant on each panel.
    """
    edges = np.linspace(0, pi / 2, panels + 1)
    mid = 0.5 * (edges[1:] + edges[:-1])
    half = 0.5 * (edges[1] - edges[0])
    t, w = np.polynomial.legendre.leggauss(16)
    t, w = 0.5 * (t + 1), 0.5 * w
    offset = np.concatenate((-half * t**2, half * t**2))
    weight = np.concatenate((2 * half * t * w, 2 * half * t * w))
    source = np.sin(mid[None, :, None] + offset[None, None, :])
    target = np.sin(mid)[:, None, None]
    p = ((target - source) / (target + source))**2
    kernel = 4 * ellipkm1(p) * source / (2 * pi * (target + source))
    matrix = np.sum(kernel * weight, axis=2)
    profile = np.linalg.solve(matrix, np.ones(panels))
    current = 2 * pi * np.sum(profile * (np.cos(edges[:-1]) - np.cos(edges[1:])))
    return 2 / current, profile


def random_flights(a, stop_radius, number, seed):
    """Return G/G_S and its approximate standard error for hole radius a, with l = 1."""
    rng = np.random.default_rng(seed)
    x = a * np.sqrt(rng.random(number))
    y = np.zeros(number)
    z = np.zeros(number)
    side = np.ones(number)
    cosine = np.sqrt(rng.random(number))
    sum_side = sum_side_over_r = 0.0
    first = True
    while x.size:
        count = x.size
        if not first:
            cosine = 2 * rng.random(count) - 1
        angle = 2 * pi * rng.random(count)
        step = rng.standard_exponential(count)
        across = step * np.sqrt(1 - cosine**2)
        xn = x + across * np.cos(angle)
        yn = y + across * np.sin(angle)
        zn = z + step * cosine
        if not first:
            i = np.flatnonzero(z * zn < 0)
            part = z[i] / (z[i] - zn[i])
            xc = x[i] + part * (xn[i] - x[i])
            yc = y[i] + part * (yn[i] - y[i])
            side[i[xc**2 + yc**2 < a**2]] *= -1
        first = False
        r2 = xn**2 + yn**2 + zn**2
        gone = r2 > stop_radius**2
        sum_side += side[gone].sum()
        sum_side_over_r += (side[gone] / np.sqrt(r2[gone])).sum()
        keep = ~gone
        x, y, z, side = xn[keep], yn[keep], zn[keep], side[keep]
    m0, m1 = sum_side / number, sum_side_over_r / number
    far = 1 + 0.75 * a**2 * m1      # potential drop beyond the stopping points
    return m0 / far, np.sqrt((1 - m0**2) / number) / far


# Example inputs: rough typical values for copper at room temperature
density, rho, T0 = 8.5e28, 1.7e-8, 300.0
kF = (3 * pi**2 * density)**(1 / 3)
EF = (hbar * kF)**2 / (2 * mass)
path = 3 * pi**2 * hbar / (e**2 * kF**2 * rho)
a_cross = 8 * path / (3 * pi)


def sharvin(a):
    return 4 * rho * path / (3 * pi * a**2)


def maxwell(a):
    return rho / (2 * a)


# Ballistic and bulk conductances from their integrals
g_num, sigma_num = kinetic_conductances(EF, T0, path)
assert abs(g_num / (e**2 * kF**2 / (4 * pi**2 * hbar)) - 1) < 1e-4
assert abs(sigma_num * rho - 1) < 1e-4
g_dilute, sigma_dilute = kinetic_conductances(-5 * kB * T0, T0, path)
ratio_deg = g_num * path / sigma_num
ratio_dilute = g_dilute * path / sigma_dilute
assert abs(ratio_deg - 0.75) < 1e-4 and abs(ratio_dilute - 0.75) < 1e-4

# Diffusive resistance from the integral equation
disc_coarse, _ = hole_resistance(30)
disc, profile = hole_resistance(60)
assert abs(disc - 0.5) < 1e-3
assert abs(disc - disc_coarse) < 1e-3
# J = I/(2 pi a sqrt(a^2-r^2)) with potential 1 per half means J*cos(theta) = 2/pi
profile_error = np.max(np.abs(profile * pi / 2 - 1))
assert profile_error < 1e-2

# Crossing found from numerical conductances only
a_root = brentq(lambda a: 1 / (g_num * pi * a**2) - disc / (sigma_num * a),
                0.01 * path, 100 * path)
assert abs(a_root / a_cross - 1) < 2e-3
assert sharvin(a_cross / 2) > maxwell(a_cross / 2)
assert sharvin(2 * a_cross) < maxwell(2 * a_cross)

# Boltzmann transport in both limits and at the crossing
small, large, middle = 0.1, 4.0, a_cross / path
G_small, err_small = random_flights(small, 6.3, 200000, 1)
G_large, err_large = random_flights(large, 18.0, 100000, 2)
G_mid, err_mid = random_flights(middle, 8.5, 400000, 3)
G_far, err_far = random_flights(middle, 13.0, 150000, 4)
small_over_S = 1 / G_small
large_over_M = sharvin(large * path) / maxwell(large * path) / G_large
mid_over_common, mid_error = 1 / G_mid, err_mid / G_mid**2
stop_shift = 1 / G_far - 1 / G_mid
assert abs(small_over_S - 1) < maxwell(small * path) / sharvin(small * path)
assert abs(large_over_M - 1) < sharvin(large * path) / maxwell(large * path)
assert abs(G_far - G_mid) < 4.5 * np.hypot(err_mid, err_far)
assert 1 + 5 * mid_error < mid_over_common < 2 - 5 * mid_error

# Rim correction: count modes of a long hard-wall tube
# (a hole in a thin hard screen loses roughly half as many)
zeros = [(jn_zeros(m, 22), 1 if m == 0 else 2) for m in range(61)]
sizes = np.linspace(40, 60, 201)
counts = np.array([sum(d * np.sum(q < s) for q, d in zeros) for s in sizes])
rim_residual = np.mean(counts - (sizes**2 / 4 - sizes / 2))
area_residual = np.mean(counts - sizes**2 / 4)
assert abs(rim_residual) < 3 and area_residual < -20
modes = (kF * a_cross)**2 / 4
rim_loss = 2 / (kF * a_cross)

# Necks: eight caps missing from the Fermi sphere, screen normal along a cube axis
# (neck walls and electron count are ignored, so this is not copper's value)
neck = 0.2
points = 200000
index = np.arange(points) + 0.5
uz = 1 - 2 * index / points
azimuth = pi * (1 + np.sqrt(5)) * index
us = np.sqrt(1 - uz**2)
ux, uy = us * np.cos(azimuth), us * np.sin(azimuth)
# the largest projection on a body diagonal picks the nearest neck
nearest = (np.abs(ux) + np.abs(uy) + np.abs(uz)) / np.sqrt(3)
missing = nearest > np.sqrt(1 - neck**2)
flux_loss = np.sum(np.abs(uz[missing])) / np.sum(np.abs(uz))
assert abs(flux_loss - 4 * neck**2 / np.sqrt(3)) < 2e-3
neck_shift = 1 / (1 - flux_loss) - 1

# Joule heating: integrate the heat equation with electric potential as coordinate
voltage = 0.020
lorenz = pi**2 / 3 * (kB / e)**2
T_max = np.sqrt(T0**2 + voltage**2 / (4 * lorenz))
heat = solve_ivp(lambda s, q: [q[1], -(1 / lorenz + q[1]**2) / q[0]],
                 (0, voltage / 2), [T_max, 0.0], rtol=1e-9, atol=1e-8)
assert heat.success and abs(heat.y[0, -1] - T0) < 1e-3

# Screen thickness: Ohm's law inside the hole, a crude guide as thickness << l;
# ballistically the hole wall adds nothing if specular, about 3% of R_S if diffuse
thickness = 2e-9
thickness_share = rho * thickness / (pi * a_cross**2) / maxwell(a_cross)

print(f"Input electron density (rough): {density * 1e-6:.2e} cm^-3")
print(f"Input resistivity (rough): {rho * 1e8:.2f} microohm cm")
print(f"Input temperature: {T0:.0f} K")
print(f"Fermi wavenumber: {kF * 1e-9:.2f} nm^-1")
print(f"Fermi energy: {EF / e:.2f} eV")
print(f"Mean free path l: {path * 1e9:.1f} nm")
print(f"Product rho*l: {rho * path * 1e15:.3f} x 1e-15 ohm m^2")
print(f"Ballistic conductance per area g: {g_num * 1e-18:.2e} S/nm^2")
print(f"g*l/sigma, degenerate, integrals: {ratio_deg:.5f}")
print(f"g*l/sigma, nondegenerate, integrals: {ratio_dilute:.5f}")
print(f"Maxwell R*a/rho, integral equation: {disc:.5f}")
print(f"  shift from 30 to 60 panels: {disc - disc_coarse:.1e}")
print(f"  largest relative error of current profile: {profile_error:.1e}")
print(f"Crossing a/l, formula: {a_cross / path:.4f}")
print(f"Crossing a/l, root search: {a_root / path:.4f}")
print(f"Crossing radius: {a_cross * 1e9:.1f} nm")
print(f"Crossing diameter: {2 * a_cross * 1e9:.1f} nm")
print(f"Common value of R_S and R_M: {maxwell(a_cross):.3f} ohm")
for radius in (10e-9, 100e-9):
    print(f"Radius {radius * 1e9:.0f} nm: R_S = {sharvin(radius):.4f} ohm, "
          f"R_M = {maxwell(radius):.4f} ohm")
print(f"Random flights, a = {small:.1f} l: R/R_S = {small_over_S:.3f}"
      f" +- {err_small / G_small**2:.3f}")
print(f"Random flights, a = {large:.1f} l: R/R_M = {large_over_M:.3f}"
      f" +- {large_over_M * err_large / G_large:.3f}")
print(f"Random flights at crossing: R/common = {mid_over_common:.3f}"
      f" +- {mid_error:.3f}")
print(f"  shift with stopping radius 8.5 l to 13 l: {stop_shift:.3f}"
      f" +- {np.hypot(mid_error, err_far / G_far**2):.3f}")
print(f"Boltzmann resistance at crossing, specular screen: "
      f"{mid_over_common * maxwell(a_cross):.3f} ohm")
print(f"Excess of R_S + R_M over Boltzmann: {100 * (2 / mid_over_common - 1):.0f} %")
print(f"Modes in hole at crossing, area term: {modes:.3g}")
print(f"Rim loss of modes at crossing, long hard-wall tube: {100 * rim_loss:.2f} %")
print(f"Mode count minus area term, mean for k_F a 40-60: {area_residual:.1f}")
print(f"Mode count minus area and rim terms, mean: {rim_residual:.1f}")
print(f"Thermal smearing kB*T/E_F: {kB * T0 / EF:.4f}")
print(f"Neck radius / k_F, input (rough): {neck:.1f}")
print(f"Ballistic flux lost, caps deleted from sphere: {100 * flux_loss:.1f} %")
print(f"Rise of crossing radius, caps deleted from sphere: {100 * neck_shift:.0f} %")
print(f"Bias for heating estimate: {voltage * 1e3:.0f} mV")
print(f"Lorenz number: {lorenz:.3e} V^2/K^2")
print(f"Peak temperature, local equilibrium: {T_max:.1f} K")
print(f"Screen thickness for estimate: {thickness * 1e9:.0f} nm")
print(f"Added resistance / R_M at crossing, if Ohm's law held in hole: {100 * thickness_share:.1f} %")
print("success")
```

Printed output:

```
Input electron density (rough): 8.50e+22 cm^-3
Input resistivity (rough): 1.70 microohm cm
Input temperature: 300 K
Fermi wavenumber: 13.60 nm^-1
Fermi energy: 7.05 eV
Mean free path l: 38.7 nm
Product rho*l: 0.657 x 1e-15 ohm m^2
Ballistic conductance per area g: 1.14e-03 S/nm^2
g*l/sigma, degenerate, integrals: 0.75000
g*l/sigma, nondegenerate, integrals: 0.75000
Maxwell R*a/rho, integral equation: 0.50000
  shift from 30 to 60 panels: -3.6e-08
  largest relative error of current profile: 7.2e-08
Crossing a/l, formula: 0.8488
Crossing a/l, root search: 0.8488
Crossing radius: 32.8 nm
Crossing diameter: 65.7 nm
Common value of R_S and R_M: 0.259 ohm
Radius 10 nm: R_S = 2.7902 ohm, R_M = 0.8500 ohm
Radius 100 nm: R_S = 0.0279 ohm, R_M = 0.0850 ohm
Random flights, a = 0.1 l: R/R_S = 1.086 +- 0.001
Random flights, a = 4.0 l: R/R_M = 1.150 +- 0.017
Random flights at crossing: R/common = 1.833 +- 0.004
  shift with stopping radius 8.5 l to 13 l: -0.004 +- 0.008
Boltzmann resistance at crossing, specular screen: 0.475 ohm
Excess of R_S + R_M over Boltzmann: 9 %
Modes in hole at crossing, area term: 4.98e+04
Rim loss of modes at crossing, long hard-wall tube: 0.45 %
Mode count minus area term, mean for k_F a 40-60: -24.8
Mode count minus area and rim terms, mean: 0.2
Thermal smearing kB*T/E_F: 0.0037
Neck radius / k_F, input (rough): 0.2
Ballistic flux lost, caps deleted from sphere: 9.2 %
Rise of crossing radius, caps deleted from sphere: 10 %
Bias for heating estimate: 20 mV
Lorenz number: 2.443e-08 V^2/K^2
Peak temperature, local equilibrium: 306.7 K
Screen thickness for estimate: 2 nm
Added resistance / R_M at crossing, if Ohm's law held in hole: 3.9 %
success
```
